# Boron Diffusion in Silicon During a Ten-Second Anneal at 1000 °C: a program that tests the result

```python
# Result under test: boron in silicon with D = D0 exp(-Ea/kT),
# D0 = 0.76 cm2/s and Ea = 3.46 eV, has L = sqrt(D t) near 3.9 nm
# after t = 10 s at 1000 C.
# Also tested: a thin layer gains variance 2 D t and falls to 1/e of its
# peak at 2 L; a Gaussian of standard deviation sigma0 widens to
# sqrt(sigma0^2 + 2 D t); d(ln L)/dT = Ea / (2 k T^2).
# D is constant in space and time, and the surface is far away.
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal

D0_CM2 = 0.76             # prefactor, cm2/s
EA_EV = 3.46              # activation energy, eV
TIME_S = 10.0             # anneal time, s
TEMP_C = 1000.0           # anneal temperature, Celsius
SIGMA0_NM = 10.0          # initial standard deviation of the implant, nm
K_EV = constants.k / constants.e
NM2_PER_CM2 = (constants.centi / constants.nano) ** 2


def diffusivity_cm2(temp_k):
    return D0_CM2 * np.exp(-EA_EV / (K_EV * temp_k))


def length_nm(temp_k):
    return np.sqrt(diffusivity_cm2(temp_k) * NM2_PER_CM2 * TIME_S)


temp_k = TEMP_C + constants.zero_Celsius
kt_ev = K_EV * temp_k
exponent = EA_EV / kt_ev
d_cm2 = diffusivity_cm2(temp_k)
d_nm2 = d_cm2 * NM2_PER_CM2
dt_nm2 = d_nm2 * TIME_S
L = length_nm(temp_k)

# The claimed value, to the rounding in which it is stated
assert abs(L - 3.9) < 0.05

# Same length in SI units, with a molar activation energy
ea_molar = EA_EV * constants.e * constants.N_A
d_si = D0_CM2 * 1e-4 * np.exp(-ea_molar / (constants.R * temp_k))
L_si_nm = np.sqrt(d_si * TIME_S) * 1e9
assert abs(L_si_nm / L - 1) < 1e-7

# Diffusion equation on a grid with closed ends, solved by diagonalization
h = 0.25
x = np.arange(-320, 321) * h
diagonal = np.full(x.size, -2.0)
diagonal[[0, -1]] = -1.0
rates, modes = eigh_tridiagonal(diagonal / h**2,
                                np.full(x.size - 1, 1.0 / h**2))


def anneal(profile):
    return modes @ (np.exp(dt_nm2 * rates) * (modes.T @ profile))


def standard_deviation(profile):
    mean = np.sum(x * profile) / np.sum(profile)
    return np.sqrt(np.sum((x - mean) ** 2 * profile) / np.sum(profile))


# Thin layer: all boron starts in one grid cell
layer = np.zeros(x.size)
layer[x.size // 2] = 1.0 / h
layer_after = anneal(layer)
rms_grid = standard_deviation(layer_after)
rms_formula = np.sqrt(2 * dt_nm2)
assert abs(rms_grid / rms_formula - 1) < 1e-6
ratio_at_2L = np.interp(2 * L, x, layer_after) / layer_after.max()
# tolerance covers the finite cell width and the interpolation
assert abs(ratio_at_2L - np.exp(-1)) < 2e-3

# Implanted Gaussian of unit dose
implant = np.exp(-x**2 / (2 * SIGMA0_NM**2))
implant /= np.sum(implant) * h
implant_after = anneal(implant)
sigma_formula = np.sqrt(SIGMA0_NM**2 + 2 * dt_nm2)
sigma_grid = standard_deviation(implant_after)
gaussian_after = (np.exp(-x**2 / (2 * sigma_formula**2))
                  / (sigma_formula * np.sqrt(2 * np.pi)))
peak_ratio_grid = implant_after.max() / implant.max()
peak_ratio_formula = SIGMA0_NM / sigma_formula
assert abs(np.sum(implant_after) * h - 1) < 1e-9
assert abs(sigma_grid / sigma_formula - 1) < 1e-5
profile_error = np.max(np.abs(implant_after - gaussian_after))
assert profile_error < 3e-4 * gaussian_after.max()
assert abs(peak_ratio_grid - peak_ratio_formula) < 3e-4

# Temperature coefficient from a central difference
slope_formula = EA_EV / (2 * K_EV * temp_k**2)
step = 0.1
slope_numeric = (np.log(length_nm(temp_k + step))
                 - np.log(length_nm(temp_k - step))) / (2 * step)
assert abs(slope_numeric / slope_formula - 1) < 1e-5
L_hotter = length_nm(temp_k + 10)
L_wrong_scale = length_nm(TEMP_C)

print(f"prefactor D0 = {D0_CM2:.2f} cm2/s")
print(f"activation energy Ea = {EA_EV:.2f} eV")
print(f"anneal time t = {TIME_S:.0f} s")
print(f"anneal temperature = {TEMP_C:.0f} C")
print(f"absolute temperature T = {temp_k:.2f} K")
print(f"Boltzmann constant k = {K_EV:.6e} eV/K")
print(f"thermal energy kT = {kt_ev:.5f} eV")
print(f"exponent Ea/kT = {exponent:.3f} (no unit)")
print(f"exp(-Ea/kT) = {np.exp(-exponent):.3e} (no unit)")
print(f"diffusivity D = {d_cm2:.3e} cm2/s")
print(f"diffusivity D = {d_nm2:.3f} nm2/s")
print(f"product D t = {dt_nm2:.2f} nm2")
print(f"length sqrt(D t) = {L:.2f} nm")
print(f"length sqrt(D t) = {L * 1e-7:.2e} cm")
print(f"sqrt(D t) by molar SI route = {L_si_nm:.2f} nm")
print(f"thin layer, rms width sqrt(2 D t) = {rms_formula:.2f} nm")
print(f"thin layer, rms width on grid = {rms_grid:.2f} nm")
print(f"distance 2 sqrt(D t) = {2 * L:.2f} nm")
print(f"grid concentration there / peak = {ratio_at_2L:.3f} (no unit)")
print(f"1/e = {np.exp(-1):.3f} (no unit)")
print(f"implant, initial standard deviation = {SIGMA0_NM:.1f} nm")
print(f"implant, initial variance = {SIGMA0_NM**2:.1f} nm2")
print(f"added variance 2 D t = {2 * dt_nm2:.1f} nm2")
print(f"implant, final standard deviation = {sigma_formula:.2f} nm")
print(f"implant, final deviation on grid = {sigma_grid:.2f} nm")
print(f"wrong sum of the two widths = {SIGMA0_NM + rms_formula:.2f} nm")
print(f"final peak / initial peak = {peak_ratio_formula:.3f} (no unit)")
print(f"same peak ratio on grid = {peak_ratio_grid:.3f} (no unit)")
print(f"d(ln L)/dT = {100 * slope_formula:.2f} percent per K")
print(f"linear estimate for +10 K = {1000 * slope_formula:.1f} percent")
print(f"full change for +10 K = {100 * (L_hotter / L - 1):.1f} percent")
print(f"sqrt(D t) at 10 K higher = {L_hotter:.2f} nm")
print(f"sqrt(D t) if T were 1000 K = {L_wrong_scale:.3f} nm")
print("no test failed")
```

Printed output:

```
prefactor D0 = 0.76 cm2/s
activation energy Ea = 3.46 eV
anneal time t = 10 s
anneal temperature = 1000 C
absolute temperature T = 1273.15 K
Boltzmann constant k = 8.617333e-05 eV/K
thermal energy kT = 0.10971 eV
exponent Ea/kT = 31.537 (no unit)
exp(-Ea/kT) = 2.012e-14 (no unit)
diffusivity D = 1.529e-14 cm2/s
diffusivity D = 1.529 nm2/s
product D t = 15.29 nm2
length sqrt(D t) = 3.91 nm
length sqrt(D t) = 3.91e-07 cm
sqrt(D t) by molar SI route = 3.91 nm
thin layer, rms width sqrt(2 D t) = 5.53 nm
thin layer, rms width on grid = 5.53 nm
distance 2 sqrt(D t) = 7.82 nm
grid concentration there / peak = 0.368 (no unit)
1/e = 0.368 (no unit)
implant, initial standard deviation = 10.0 nm
implant, initial variance = 100.0 nm2
added variance 2 D t = 30.6 nm2
implant, final standard deviation = 11.43 nm
implant, final deviation on grid = 11.43 nm
wrong sum of the two widths = 15.53 nm
final peak / initial peak = 0.875 (no unit)
same peak ratio on grid = 0.875 (no unit)
d(ln L)/dT = 1.24 percent per K
linear estimate for +10 K = 12.4 percent
full change for +10 K = 13.1 percent
sqrt(D t) at 10 K higher = 4.42 nm
sqrt(D t) if T were 1000 K = 0.053 nm
no test failed
```
